\section*{A uniform lossless retarder leaves the unpolarized vector image unchanged}

Light of wavelength $\lambda$ illuminates a periodic mask, and a projection lens of numerical aperture $\mathrm{NA}$ forms its image in a medium of index $n$. The illumination is described by source points $s$ that are mutually incoherent, so that their intensities add. For one source point the mask produces plane-wave orders $j$, each crossing the pupil at its own point. There its transverse field is a two-component Jones vector in Cartesian axes $x,y$, which are the same axes at every pupil point. Fields vary in time as $e^{-i\omega t}$, so a longer optical path adds a positive phase. The quantity called intensity is $I=|\mathbf E|^2$, with all three components of the image-side field, averaged over time and in arbitrary units.

Three assumptions carry the result. First, every source point is unpolarized by itself: its Jones vector $e$ fluctuates so that
\begin{equation}
C=\langle e\,e^\dagger\rangle=\tfrac12\,\mathbb 1 ,
\label{C}
\end{equation}
where $\mathbb 1$ is the $2\times2$ unit matrix. Secondly, the mask and the optics before the retarder do not act on polarization: order $j$ reaches the retarder as $a_j e$, with a complex number $a_j$ and the same $e$ for all orders. Thirdly, the retarder has one Jones matrix $U$ at all pupil points, and it is lossless, so $UU^\dagger=\mathbb 1$. A linear retarder with retardance $\delta$ and fast axis at angle $\alpha$ from $x$ has
\begin{equation}
U=R(\alpha)\begin{pmatrix}e^{-i\delta/2}&0\\0&e^{i\delta/2}\end{pmatrix}R(\alpha)^{T},\qquad
R(\alpha)=\begin{pmatrix}\cos\alpha&-\sin\alpha\\ \sin\alpha&\cos\alpha\end{pmatrix}.
\label{U}
\end{equation}
The argument below needs unitarity alone, so it also covers elliptical retarders and rotators.

After the retarder, the lens turns each order into its image-side direction. Let the $3\times2$ matrix $M_j$ take the pupil field to the image-side field, and let $\mathbf q_j$ be the wave vector there. The field from one source point is
\begin{equation}
\mathbf E(\mathbf r)=\sum_j a_j M_jU e\,e^{i\mathbf q_j\cdot\mathbf r}.
\end{equation}
Its squared modulus contains the products $e^\dagger U^\dagger M_k^\dagger M_jUe$. Each is a number, hence equal to its own trace, and cyclic permutation gives $\mathrm{Tr}(M_k^\dagger M_jU\,ee^\dagger U^\dagger)$. Averaging over the fluctuations replaces $ee^\dagger$ by $C$:
\begin{equation}
I(\mathbf r)=\sum_{jk}a_ja_k^*\,e^{i(\mathbf q_j-\mathbf q_k)\cdot\mathbf r}\,
\mathrm{Tr}\!\left(M_k^\dagger M_j\,UCU^\dagger\right).
\label{image}
\end{equation}
For unpolarized light $UCU^\dagger=\frac12UU^\dagger=\frac12\mathbb 1=C$. Every pair term is therefore the one obtained without the retarder, at every $\mathbf r$, in focus or out of it. Adding source points or wavelengths preserves the equality, even if $U$ differs from one wavelength to the next. A phase common to the whole pupil cancels between $U$ and $U^\dagger$.

The physical reason is that unpolarized light can be divided into any two orthogonal polarizations of equal intensity that are mutually incoherent. The retarder turns one such pair into another. The image formed by each member can change, but the sum of the two images cannot.

Nothing in the argument used the form of $M_j$. It may include Fresnel transmission into a film, or polarization aberrations of lens elements behind the retarder, even lossy ones. The order of elements matters, however. If elements in front of the retarder, or the mask itself, give order $j$ a Jones matrix $A_j$, the pair term contains
\begin{equation}
\tfrac12\,U A_jA_k^\dagger U^\dagger ,
\label{upstream}
\end{equation}
which in general depends on $U$ unless $A_jA_k^\dagger$ is a multiple of $\mathbb 1$.

The image remains a vector image although $U$ has disappeared from it. To see this, take an ideal lens, which rotates each field with its ray and adds no twist. Write the ray's unit vector as $(\mathbf r_j,c_j)$, where $\mathbf r_j$ holds the two transverse direction cosines and $c_j=\cos\theta_j$. (The subscript distinguishes $\mathbf r_j$ from the position $\mathbf r$.) The field component perpendicular to the plane of incidence is unchanged. The component along $\hat{\boldsymbol\rho}=\mathbf r_j/|\mathbf r_j|$ is turned into $c_j\hat{\boldsymbol\rho}-|\mathbf r_j|\hat{\mathbf z}$. Hence the transverse part loses $(1-c_j)\hat{\boldsymbol\rho}\hat{\boldsymbol\rho}^T$, and since $|\mathbf r_j|^2=(1-c_j)(1+c_j)$,
\begin{equation}
M_j=\begin{pmatrix}\mathbb 1-\dfrac{\mathbf r_j\mathbf r_j^T}{1+c_j}\\[2mm]-\mathbf r_j^T\end{pmatrix}.
\label{M}
\end{equation}
With $g=\mathbf r_j\cdot\mathbf r_k$, the trace of the product is
\begin{align}
\mathrm{Tr}(M_k^\dagger M_j)
&=2-\frac{|\mathbf r_j|^2}{1+c_j}-\frac{|\mathbf r_k|^2}{1+c_k}
+\frac{g^2}{(1+c_j)(1+c_k)}+g\nonumber\\
&=c_j+c_k+g+\frac{g^2}{(1+c_j)(1+c_k)} .
\end{align}
The second line uses $|\mathbf r_j|^2/(1+c_j)=1-c_j$. The unpolarized image of one source point is thus
\begin{equation}
I=\sum_{jk}a_ja_k^*K_{jk}e^{i(\mathbf q_j-\mathbf q_k)\cdot\mathbf r},\qquad
K_{jk}=\tfrac12\mathrm{Tr}(M_k^\dagger M_j).
\end{equation}
For $j=k$ the kernel is $1$. In the limit of small angles all $K_{jk}$ tend to $1$ and the scalar image returns.

Two beams show what the theorem protects and how it fails. Let them travel at $\pm\theta$ in the $xz$ plane, with real amplitudes $a_+$ and $a_-$, and form lines parallel to $y$ with pitch $p$. Then $n\sin\theta=\lambda/(2p)$, and the transverse wave numbers are $\pm\pi/p$. From Eq. (\ref{M}), with $\mathbf r_\pm=(\pm\sin\theta,0)$,
\begin{equation}
M_\pm=\begin{pmatrix}\cos\theta&0\\0&1\\ \mp\sin\theta&0\end{pmatrix},\qquad
G=M_-^\dagger M_+=\begin{pmatrix}\cos2\theta&0\\0&1\end{pmatrix}.
\end{equation}
The $y$ fields of the beams are parallel and interfere fully. The $x$ fields are inclined to each other by $2\theta$ after refraction. With the Pauli matrices $\sigma_z=\mathrm{diag}(1,-1)$ and $\sigma_x$, and with $\cos2\theta=\cos^2\theta-\sin^2\theta$,
\begin{equation}
G=\cos^2\theta\,\mathbb 1-\sin^2\theta\,\sigma_z .
\end{equation}
If the beams have unitary pupil matrices $J_\pm$, the image is
\begin{equation}
I=a_+^2+a_-^2+2a_+a_-\,\mathrm{Re}\!\left(Xe^{2\pi ix/p}\right),\qquad
X=\mathrm{Tr}\!\left(GJ_+CJ_-^\dagger\right).
\label{X}
\end{equation}
Its contrast, defined as $(I_{\max}-I_{\min})/(I_{\max}+I_{\min})$, is $V=B|X|$ with $B=2a_+a_-/(a_+^2+a_-^2)$. The phase $\varphi=\arg X$ displaces the fringe by $\Delta x=-\varphi p/(2\pi)$. For unpolarized light and a uniform retarder, $X=\frac12\mathrm{Tr}\,G=\cos^2\theta$.

Now let the light be partly polarized, with degree of polarization $P$ along the lines, so that $C=\frac12(\mathbb 1-P\sigma_z)$. Equation (\ref{X}) with $J_+=J_-=U$ becomes
\begin{equation}
X=\cos^2\theta+P\sin^2\theta\;\tfrac12\mathrm{Tr}(\sigma_zU\sigma_zU^\dagger),
\end{equation}
because $\mathrm{Tr}\,\sigma_z=0$ removes the mixed terms. To evaluate the trace, write Eq. (\ref{U}) as $U=\cos(\delta/2)\mathbb 1-i\sin(\delta/2)\Sigma$, where $\Sigma=R\sigma_zR^T=\cos2\alpha\,\sigma_z+\sin2\alpha\,\sigma_x$. The terms linear in $\Sigma$ are proportional to $\mathrm{Tr}\,\Sigma=0$. In the quadratic term, $\sigma_z\Sigma\sigma_z=\cos2\alpha\,\sigma_z-\sin2\alpha\,\sigma_x$. Thus
\begin{align}
\tfrac12\mathrm{Tr}(\sigma_zU\sigma_zU^\dagger)
&=\cos^2\tfrac{\delta}{2}+\sin^2\tfrac{\delta}{2}\,(\cos^22\alpha-\sin^22\alpha)\nonumber\\
&=\cos^22\alpha+\sin^22\alpha\cos\delta ,\\
X&=\cos^2\theta+P\sin^2\theta\,(\cos^22\alpha+\sin^22\alpha\cos\delta).
\label{partial}
\end{align}
The retarder acts through $P$ alone. A half-wave plate at $45^\circ$ reverses the sign of the polarized term, since it exchanges $x$ and $y$. With $P=0$ even this plate has no effect.

For numbers, take water-immersion lithography with $\lambda=193$ nm, $\mathrm{NA}=1.35$, $n=1.44$ and $p=90$ nm. The mask has equal lines and spaces. Its open parts have amplitude transmission $1$, and its background has transmission $-t$ with $t^2=0.06$. Fourier integration over one period gives
\begin{equation}
a_0=\frac{1-t}{2}=0.3775,\qquad a_1=\frac{1+t}{\pi}=0.3963 ,
\end{equation}
for the zero and first orders. Two point poles at $\pm\lambda/(2p\,\mathrm{NA})=\pm0.794$ of the pupil radius each send one zero order and one first order through opposite sides of the pupil. Both poles give the same intensity pattern, and $B=2a_0a_1/(a_0^2+a_1^2)=0.9988$. The beam angle follows from
\begin{equation}
\sin\theta=\frac{193}{2(90)(1.44)}=0.7446,\qquad \theta=48.1^\circ ,
\end{equation}
so $\cos^2\theta=0.4456$ and $\sin^2\theta=0.5544$.

The retarder is a CaF$_2$ plate $4$ cm thick in the pupil plane, cut with its $[110]$ direction along the optical axis. Cubic crystals have a weak birefringence that depends on the direction of propagation. For CaF$_2$ along $[110]$ near this wavelength it is roughly $3$ nm of path per cm. We assume that the mask lies in the front focal plane of the optics before the pupil. The light of one field point then crosses the plate as a collimated beam, so all its orders meet the same crystal direction. This is what makes the crystal effect a uniform retarder here. In a lens whose pupil space is not collimated, the orders cross the plate in different directions and the plate is no longer exactly uniform. The path difference is $12$ nm, or
\begin{equation}
\delta=\frac{12}{193}\times360^\circ=22.4^\circ ,
\end{equation}
and the fast axis is set at $45^\circ$ to the lines.

The unpolarized contrast is $0.9988\times0.4456=0.445$ with the plate and without it. For light fully polarized along the lines, Eq. (\ref{partial}) gives $V=B=0.999$ without the plate. With it,
\begin{equation}
V=0.9988\,(0.4456+0.5544\cos22.4^\circ)=0.957 .
\end{equation}
The other half of the unpolarized light, polarized across the lines, compensates. Its signed contrast $BX$ changes from $-0.109$ to $-0.067$, where a negative sign means that bright and dark lines are interchanged. The mean of $0.999$ and $-0.109$ equals the mean of $0.957$ and $-0.067$, namely $0.445$. The plate has changed both component images and left their sum alone.

Uniformity means the same matrix in fixed Cartesian axes. Suppose instead that the axes are $x$ and $y$ everywhere, but the beam at $+\theta$ receives an additional retardance $\eta$. The phase common to both polarizations is taken equal for the two beams, so there is no scalar wavefront error. Then $J_+J_-^\dagger=\cos(\eta/2)\mathbb 1-i\sin(\eta/2)\sigma_z$, and for unpolarized light
\begin{equation}
X=\tfrac12\mathrm{Tr}(GJ_+J_-^\dagger)=\cos^2\theta\cos\tfrac{\eta}{2}+i\sin^2\theta\sin\tfrac{\eta}{2},
\qquad \tan\varphi=\tan^2\theta\tan\tfrac{\eta}{2}.
\label{uneven}
\end{equation}
The fringes of the two polarizations have the phases $\pm\eta/2$ and move in opposite directions. Their weights in the sum are $1$ for $y$ and $\cos2\theta$ for $x$. Below $45^\circ$ both weights are positive and the displacements partly cancel. Beyond $45^\circ$, as here, the $x$ fringe is reversed and its weight is negative, so the total displacement exceeds that of either polarization alone. An assumed difference of $1$ nm gives $\eta/2=\pi/193=0.0163$, hence $\varphi=(0.5544/0.4456)\times0.0163=0.0203$ rad and $\Delta x=-0.29$ nm.

If this same difference arises in front of a uniform plate at $45^\circ$, Eq. (\ref{upstream}) puts $U\sigma_zU^\dagger$ in place of $\sigma_z$. Its part along $\sigma_z$ is $\cos\delta$, by the trace already found, and its other parts have no trace with the diagonal $G$. The result is
\begin{equation}
\tan\varphi=\cos\delta\,\tan^2\theta\tan\tfrac{\eta}{2},
\end{equation}
and $\Delta x=-0.27$ nm. The uniform plate has changed the image by about $0.02$ nm of displacement. Behind the plate, the same unevenness gives $-0.29$ nm whether or not the plate is present, as the general argument requires.

A retarder with constant retardance but a radial fast axis is not uniform in the required sense. At azimuths $0$ and $90^\circ$ its matrices are $\mathrm{diag}(e^{-i\delta/2},e^{i\delta/2})$ and $\mathrm{diag}(e^{i\delta/2},e^{-i\delta/2})$. Their product $U_jU_k^\dagger=\mathrm{diag}(e^{-i\delta},e^{i\delta})$ differs from $\mathbb 1$ for general $\delta$. At opposite azimuths the axes coincide, so the symmetric line image above would not reveal the defect.

A hole array does reveal it. Take rectangular holes of $70\times80$ nm with pitches $140$ and $160$ nm, at $60$ nm defocus. The source is sampled at $24$ equally spaced points on each of two rings, at $0.65$ and $0.85$ of the pupil radius. The image is summed directly over the transmitted orders, with the factor $(\cos\theta_{\rm mask}/\cos\theta_j)^{1/2}$ in each amplitude for power conservation and a fourfold reduction from mask to image. A quarter-wave retarder with radial axis changes the intensity by up to $0.77$ of its mean on a $12\times12$ grid of points. Finer sampling of the source rings gives $0.76$.

The same array shows why each source point must be unpolarized. If every point is linearly polarized along its ring, the average of $C$ over the source is still $\frac12\mathbb 1$. But the matrices $M_k^\dagger M_j$ in Eq. (\ref{image}) vary with the source point, so averaging $C$ separately is not permitted. A uniform quarter-wave plate at $45^\circ$ then changes the image by up to $0.042$ of its mean. This figure depends on the source sampling: with $96$ or $192$ points on each ring it is $0.034$ or $0.037$, and it stays at $0.037$ for denser rings.

Loss is the remaining condition. A uniform element with unequal transmissions turns $\frac12\mathbb 1$ into $\frac12UU^\dagger$, which is partly polarized. Equal loss of both polarizations merely rescales the image. Even a nominally lossless plate has this defect if light reflected at its faces interferes. For face reflectance $R$ and round-trip phase $\psi$, the transmission to first order in $R$ is $1-2R(1-\cos\psi)$. Between the two axes $\psi$ differs by $2\delta$, so the transmitted light acquires
\begin{equation}
P\simeq R\,|\cos\psi-\cos(\psi+2\delta)|\le2R\sin\delta .
\end{equation}
An assumed coated reflectance of $0.5\%$ gives a bound of $0.0038$. With the axis turned parallel to the lines, the worst case, the contrast could change by $B\sin^2\theta\,P=0.0021$. The bound supposes full coherence. For an assumed bandwidth of $0.3$ pm the coherence length $\lambda^2/\Delta\lambda$ is $12.4$ cm, while the round-trip optical path is $12.0$ cm for an index of $1.5$. Dispersion makes the delay longer than this path suggests: the loss of coherence is governed by the group index, about $1.69$ for CaF$_2$ at this wavelength, which gives $13.5$ cm. The remaining interference depends on what the bandwidth means. If $0.3$ pm is the full width at half maximum of a Gaussian line, the fringe visibility at this delay is about $0.015$, and the effect is about $1.5\%$ of the bound. If $0.3$ pm contains $95\%$ of the energy of such a line, the visibility is about $0.22$.

For these dense lines the contrasts $0.445$ and $0.999$ show the advantage of polarizing the light along them. Real lenses can break uniformity: in curved elements the rays of one field point cross the crystal in different directions, and mechanical stress varies over the aperture. The $0.29$ nm displacement sizes this for an assumed $1$ nm variation. A residual source polarization of $0.02$ along the lines, also assumed, makes the plate reduce the contrast by $BP\sin^2\theta(1-\cos\delta)=0.0008$. If instead the source is unpolarized and the mask polarizes both orders equally by $0.05$ along the lines, the reduction is $0.0021$.

Oblique incidence at the mask is a further departure. If the mask passes the tangential field, the pupil Jones vector depends on the angle of the order. In the symmetric dipole both orders leave the mask at the same inclination as the incident light, in the same plane, and the effect vanishes. Replacing each point by a pole of radius $0.1$ in pupil units, sampled at its centre and on two rings of eight points, lowers the contrast to $0.439$; a uniformly filled pole gives $0.440$. With the oblique field included, the CaF$_2$ plate then changes the image by about $10^{-6}$ of its mean. For the hole array the corresponding figure is $2$ to $3\times10^{-4}$, depending on how finely the source rings are sampled.

The resist records the field inside itself. For a rough resist index of $1.7$, refraction gives $\sin\theta_r=193/(2\times90\times1.7)=0.631$. With Fresnel amplitude transmissions $t_s$ for $y$ and $t_p$ for $x$, the cross term is $\frac12(t_s^2+t_p^2\cos2\theta_r)$ and each beam's own term is $\frac12(t_s^2+t_p^2)$. Thus
\begin{equation}
V_r=B\,\frac{t_s^2+t_p^2\cos2\theta_r}{t_s^2+t_p^2}=0.597 ,
\end{equation}
again independent of the plate. Absorption, substrate reflections and rigorous diffraction by the mask are left out. The first two act behind the plate and alter the image without spoiling the invariance, provided the film responds linearly. Mask diffraction acts in front of it, and can make the image depend on the plate wherever it treats the two polarizations differently.

Numbers in the example were calculated in double precision.
